# Effective Screening Length of a Thomas-Fermi Electrode of Finite Thickness

## Definitions and conventions

A metal layer occupies $0<x<t$. Its face at $x=0$ touches a ferroelectric film, and everything is uniform in the plane of the layer. The algebra is in atomic units, so the electron has charge $-1$ and mass 1, and Gauss's law reads $dD/dx=4\pi\rho$ for the charge density $\rho$ of electrons plus fixed ions. In the metal $D=\varepsilon E$, where $\varepsilon$ is the permittivity of the lattice without the mobile electrons, and $E=-d\phi/dx$.

The zero of $\phi$ matters in a thin layer. I take $\phi=0$ to be the potential inside a neutral piece of the same metal at the same Fermi level. A thin layer may contain no point at which $\phi=0$, but the reference remains defined, because a contact at the side of the layer holds its Fermi level equal to that of a large neutral reservoir.

With $E_0$ the field just inside the metal at $x=0$, positive when it points into the metal, the effective screening length is

$$\lambda_{\rm eff}=\frac{\phi(0)}{E_0}.$$

It is the distance over which a constant field $E_0$ would produce the potential drop from the interface to the neutral level.

## Response of the electrons

Let the neutral metal have electron density $n_0$ in $g_v$ equal parabolic bands of mass $m$. Counting two spins per state gives

$$n_0=\frac{g_vk_F^3}{3\pi^2},\qquad E_F=\frac{k_F^2}{2m}.$$

The density of states per volume at the Fermi level follows from $dn/dk=g_vk^2/\pi^2$ and $dE/dk=k/m$:

$$g=\frac{dn}{dE}=\frac{g_vmk_F}{\pi^2}=\frac{3n_0}{2E_F}.$$

The Thomas-Fermi assumption is that each point of the layer behaves as a piece of uniform metal. A potential $\phi$ lowers the energy of an electron by $\phi$. Since the Fermi level is the same everywhere, the local kinetic Fermi energy rises from $E_F$ to $E_F+\phi$. The density varies as the $3/2$ power of this energy, so

$$n=n_0\left(1+\frac{\phi}{E_F}\right)^{3/2}\simeq n_0+g\phi\qquad(|\phi|\ll E_F).$$

The ions cancel $n_0$, which leaves $\rho=-g\phi$. Inserting this in $-\varepsilon\phi''=4\pi\rho$ gives

$$\phi''=\frac{\phi}{\lambda^2},\qquad \lambda^2=\frac{\varepsilon}{4\pi g}.$$

## Simplest case: a very thick electrode

For $t\to\infty$ the growing exponential is excluded and $\phi=\phi(0)e^{-x/\lambda}$. Then $E_0=-\phi'(0)=\phi(0)/\lambda$, so $\lambda_{\rm eff}=\lambda$. The finite layer must return this value when it is made thick.

## A finite layer with a field-free outer face

In a finite layer both exponentials survive. Write

$$\phi=A\cosh\frac{x}{\lambda}+B\sinh\frac{x}{\lambda}.$$

At the inner face $-\phi'(0)=-B/\lambda=E_0$, so $B=-\lambda E_0$. Suppose that no field leaves through the outer face, as when an insulator without charges or external fields lies beyond it. Then $\phi'(t)=0$, which requires

$$A\sinh\frac t\lambda+B\cosh\frac t\lambda=0,\qquad A=\lambda E_0\coth\frac t\lambda .$$

Putting both constants over $\sinh(t/\lambda)$ and using the addition theorem for the hyperbolic cosine gives

$$\phi(x)=\lambda E_0\,\frac{\cosh[(t-x)/\lambda]}{\sinh(t/\lambda)}.$$

At $x=0$ this is $A$, and therefore

$$\boxed{\lambda_{\rm eff}=\lambda\coth\frac t\lambda.}$$

**Thick limit.** With $u=t/\lambda$,

$$\coth u=\frac{1+e^{-2u}}{1-e^{-2u}}=1+2e^{-2u}+\dots$$

so the semi-infinite result is recovered, with a relative excess of $2e^{-2t/\lambda}$. The excess is about 1% at $t=2.65\lambda$.

**Thin limit.** For small $u$,

$$\coth u\simeq\frac{1+u^2/2}{u(1+u^2/6)}\simeq\frac1u+\frac u3,
\qquad \lambda_{\rm eff}\simeq\frac{\lambda^2}{t}+\frac t3 .$$

The two terms can be read from the capacitance. Integrating Gauss's law through the layer, with $D(t)=0$, gives its charge per area as $\sigma=-\varepsilon E_0/4\pi$. The capacitance per area is

$$C=\frac{|\sigma|}{|\phi(0)|}=\frac{\varepsilon}{4\pi\lambda_{\rm eff}},
\qquad \frac1C\simeq\frac1{gt}+\frac{4\pi t}{3\varepsilon}.$$

The first term is the cost of filling electron states. In the Thomas-Fermi model a layer of thickness $t$ has $gt$ states per energy and area, so a thinner layer needs a larger shift of $\phi$ to hold the same charge. This term does not contain $\varepsilon$. The second term is the electrostatic drop from the interface to the mean potential of a layer whose screening charge is spread evenly. The field in such a layer is $E_0(1-x/t)$, so the potential at $x$ lies $E_0(x-x^2/2t)$ below its interface value, and the average of this over the layer is $E_0t/3$.

## Generalization: a field at the outer face

Let the field just inside the outer face be $E_t$, positive along $+x$. The constant $B$ is unchanged, and $-\phi'(t)=E_t$ now gives

$$A=\phi(0)=\lambda\,\frac{E_0\cosh(t/\lambda)-E_t}{\sinh(t/\lambda)} .$$

For $E_t=0$ the earlier result returns. Two other arrangements give different lengths.

*Outer face on an ideal metal at the neutral level.* Here $\phi(t)=0$. Evaluating the solution at $x=t$, with $\cosh^2-\sinh^2=1$, gives

$$\phi(t)=\lambda\,\frac{E_0-E_t\cosh(t/\lambda)}{\sinh(t/\lambda)},$$

so $E_t=E_0/\cosh(t/\lambda)$. Substitution yields

$$\phi(0)=\lambda E_0\,\frac{\cosh^2(t/\lambda)-1}{\sinh(t/\lambda)\cosh(t/\lambda)}
=\lambda E_0\tanh\frac t\lambda .$$

For a thin layer the length tends to $t$: the layer is then a mere dielectric spacer in front of the ideal metal. Thinning now shortens the effective length instead of lengthening it.

*Isolated neutral layer.* Zero total charge means $E_t=E_0$, and

$$\phi(0)=\lambda E_0\,\frac{\cosh(t/\lambda)-1}{\sinh(t/\lambda)}=\lambda E_0\tanh\frac{t}{2\lambda}.$$

The field passes on to the other side, so such a layer is not an electrode that terminates it.

The last expression also appears in the contacted layer with $E_t=0$, as the drop between its two faces: $\phi(0)-\phi(t)=\lambda E_0[\cosh(t/\lambda)-1]/\sinh(t/\lambda)$. This drop omits $\phi(t)$, the offset of the outer face from the neutral level. In a circuit the offset counts, because the contact fixes the Fermi level and not the potential of the outer face. Within linear Thomas-Fermi screening, the coth law thus rests on two conditions: a contact that supplies charge at a fixed Fermi level, and a field-free outer face.

## Two electrodes and a ferroelectric film

Now let a film of thickness $d$ lie between a left and a right electrode joined by a wire. Its polarization $P$ is uniform and points to the right, and $D=\varepsilon_bE+4\pi P$, where $\varepsilon_b$ is the background permittivity. There is no free charge in the film, so $D$ is the same throughout it and just inside both metals. The metals are alike at their contacts with the film, so no built-in voltage appears.

At the right electrode $D$ points into the metal, and the interface potential is $+D\lambda_R/\varepsilon_R$, where $\lambda_R$ is the effective length there. At the left electrode $D$ points out of the metal, which reverses the sign: $-D\lambda_L/\varepsilon_L$. The drop across the film, left minus right, is $Ed$. Hence

$$Ed=-D\Lambda,\qquad \Lambda=\frac{\lambda_L}{\varepsilon_L}+\frac{\lambda_R}{\varepsilon_R}.$$

Inserting $D$ and collecting the terms in $E$,

$$E=-\frac{4\pi P\,\Lambda}{d+\varepsilon_b\Lambda}.$$

For $\Lambda\to0$ the screening is perfect and $E$ vanishes. For $\Lambda\to\infty$ the electrodes hold no charge, and $E\to-4\pi P/\varepsilon_b$, the field of an unscreened film. In SI units $4\pi P$ becomes $P/\varepsilon_0$, and $\lambda^2=\varepsilon\varepsilon_0/(e^2g)$.

## Numbers for an ultrathin oxide electrode

The example is a hafnia-type ferroelectric between two layers of electron-doped SrTiO$_3$. The inputs are rough typical values: $n_0=2\times10^{21}$ cm$^{-3}$, three bands of mass 1 (in electron masses), $\varepsilon=300$, $t=1.2$ nm, $d=10$ nm, $\varepsilon_b=25$ and $P=10$ µC/cm². Here $P$ is the actual polarization in the film, held fixed in every comparison below.

The density gives $k_F=2.70$ nm$^{-1}$ and $E_F=0.278$ eV, and so $g=3n_0/(2E_F)=10.8$ eV$^{-1}$ nm$^{-3}$. The bulk screening length is then $\lambda=1.24$ nm. With $t/\lambda=0.968$,

$$\lambda_{\rm eff}=1.240\times1.337=1.66\ {\rm nm}=16.6\ \text{Å}.$$

The thin-limit formula gives 1.68 nm, already close. With the outer face on an ideal metal the length would be 0.93 nm. At other thicknesses the coth law gives 3.98 nm for $t=0.4$ nm, 2.18 nm for 0.8 nm, 1.29 nm for 2.4 nm and 1.24 nm for 4.8 nm. The first two values only illustrate the formula: in layers that thin, quantization changes the result strongly, and for isotropic bands it removes the steep rise, as shown below.

For the stack, $\Lambda=2\times1.659/300=0.0111$ nm and $P/\varepsilon_0=113$ MV/cm, so

$$E=-\frac{113\times0.0111}{10+25\times0.0111}\ {\rm MV/cm}=-0.12\ {\rm MV/cm}.$$

Semi-infinite electrodes would give $-0.09$ MV/cm. The ratio of the unrounded fields is 1.33, slightly below 1.337 because $\Lambda$ also enters the denominator.

The correction needs a long $\lambda$. A metal with $\lambda=0.1$ nm and $t=0.4$ nm has $t/\lambda=4$, and its effective length exceeds $\lambda$ by just 0.07%.

## How far the linear model can be trusted here

**Nonlinear screening.** The displacement is $D=9.7$ µC/cm² in SI units, and the interface potential is $D\lambda_{\rm eff}/(\varepsilon\varepsilon_0)=0.061$ V, about a fifth of $E_F/e$. I therefore integrated the Thomas-Fermi equation with the full $3/2$ power, adjusting the potential at the outer face until the charge matched this $D$. The right electrode, which gains electrons, has an effective length of 1.61 nm; the left one, which loses them, has 1.72 nm. Their mean is 1.67 nm. Reversing the charge reverses the sign of the leading correction, so it cancels in the sum $\Lambda$ for two equal electrodes.

The lattice of SrTiO$_3$ also stiffens in a field. I add a term $\beta D^3$ to the field, with the rough value $\beta=7\times10^9$ V m$^5$/C$^3$. Then $D$ is no longer $\varepsilon\varepsilon_0E_0$, and the quantity that enters $\Lambda$ is the interface potential at given $D$. Expressed as the length $\varepsilon\varepsilon_0\phi(0)/D$ with $\varepsilon=300$, its mean for the two electrodes rises to 1.70 nm.

**Temperature.** At 300 K, $k_BT/E_F=0.093$. Replacing $g$ by the thermal derivative of density with respect to chemical potential, at fixed density, gives 1.67 nm.

**Quantization.** A layer this thin does not have a continuous spectrum across its thickness. I solved the Schrödinger and Poisson equations self-consistently on a grid for electrons between hard walls, at 300 K and without exchange or correlation. The effective length came from the change of the Fermi level, relative to the electron's potential energy at the interface, under a small added charge. It is 1.80 nm, with one subband below the Fermi level. This is a differential length. Confinement between hard walls also shifts the interface potential of the uncharged layer away from the neutral level, by 0.18 V at 1.2 nm and 0.07 V at 4.8 nm. The shift cancels between two equal electrodes. Between a 1.2 nm and a 4.8 nm electrode it would leave a built-in field of about 0.11 MV/cm across the film, which the formula for $E$ above does not contain.

This value can be understood with a rigid wave function. One subband has $g_2=g_vm/\pi$ states per energy and area. The added electrons per area are $\varepsilon E_0/4\pi$, so filling contributes $\varepsilon/(4\pi g_2)$ to the length. The added charge follows $|\psi|^2=(2/t)\sin^2(\pi x/t)$. The fraction of it lying beyond $x=ut$ is

$$F(u)=1-u+\frac{\sin2\pi u}{2\pi},$$

and by Gauss's law the field there is $E_0F$. To first order the subband moves by the average of the potential energy over $|\psi|^2$. Exchanging the order of the two integrations turns this average into $E_0t\int_0^1F^2du$. The three parts of the integral are $1/3$, $1/(2\pi^2)$ and $1/(8\pi^2)$, so

$$\lambda_{\rm eff}\simeq\frac{\varepsilon}{4\pi g_2}+t\left(\frac13+\frac5{8\pi^2}\right)=1.32+0.48=1.80\ {\rm nm}.$$

An evenly spread charge has $F=1-u$ and returns the $t/3$ of the Thomas-Fermi thin limit. The two terms replace $\lambda^2/t=1.28$ nm and $t/3=0.40$ nm, so most of the increase comes from the concentration of the added charge towards the middle of the layer.

For $t=4.8$ nm the same quantum calculation gives 1.47 nm, against 1.24 nm from the coth law. The step from 4.8 to 1.2 nm thus lengthens the screening by 22% in the quantized slab and by 34% in the Thomas-Fermi layer. For these isotropic bands the length is thus larger at 1.2 than at 4.8 nm, but it does not grow steadily in between, because the density of states per area changes in steps as subbands empty: it is 1.47 nm at $t=2.4$ nm, 1.94 nm at 1.6 nm and 1.80 nm at 1.2 nm. Once a single subband is occupied and the second lies many $k_BT$ above the Fermi level, $g_2$ no longer depends on $t$, and the rigid estimate falls as the layer is thinned: at $t=0.8$ nm it gives 1.64 nm, against 2.18 nm from the coth law. For this example the coth law comes within 8% of the quantum result at 1.2 nm, but this closeness does not carry over to other thicknesses: the law is 16% too low at 4.8 nm and about a third above the rigid estimate at 0.8 nm. I conjecture that the excess at 4.8 nm also comes from the hard wall, which keeps electrons away from the interface.

**Exchange.** Exchange lowers $d\mu/dn$ and so shortens the state-filling term. Its size depends on the permittivity that screens it. In the local-density form it is below 1% if screened by 300. The Fermi energy, however, lies above the phonon energies, so the lattice screens it only in part. Screened by an electronic permittivity of roughly 5.5, it lowers $d\mu/dn$ by 40%. The Thomas-Fermi length is then 1.13 nm, the field is multiplied by 0.69 and the coth factor falls to 1.18. Correlation is left out of this estimate.

**Material parameters.** Doubling the band mass at fixed density doubles $g$ and lowers $\lambda_{\rm eff}$ to 1.00 nm. This shows the sensitivity to the density of states, but does not cover the anisotropy of the SrTiO$_3$ bands, whose masses along and across the layer differ strongly. The anisotropy changes the order and filling of the subbands, so the increase from 4.8 to 1.2 nm found above for isotropic bands may be smaller or larger in the real material. In the hard-wall slab, with each band heavy along one axis and the same density-of-states mass, it is 4% for light and heavy masses of 0.5 and 4, and 35% for 0.4 and 6.25. At 0.8 nm these masses give 4.3 and 5.2 nm, so a steep rise can return. Halving $\varepsilon$ has the same effect on $\lambda$, and again gives 1.00 nm. The depolarizing field, however, depends on $\lambda_{\rm eff}/\varepsilon$, which *rises* from 0.0055 to 0.0067 nm. In the thin limit the state-filling part of this ratio is independent of $\varepsilon$, while the electrostatic part is proportional to $1/\varepsilon$.

**The film and its interfaces.** For a barrier of 1 eV and a tunnelling mass of 0.2, both rough, the decay constant of the wave function is $\kappa=\sqrt{2m\Phi}$, with $\Phi$ the barrier. The factor $e^{-2\kappa d}$ is about $10^{-20}$, so direct tunnelling through the film is negligible. The density tail $1/(2\kappa)=0.2$ nm is less negligible beside a layer of 1.2 nm. The hard-wall calculation leaves it out, and I have not computed its effect on the length.

An unpolarized layer of thickness $w$ and permittivity $\varepsilon_w$ at each interface adds a drop $Dw/\varepsilon_w$, and so adds $2w/\varepsilon_w$ to $\Lambda$. For $w=0.1$ nm and $\varepsilon_w=10$ this is 0.02 nm, nearly twice the electrodes' own $\Lambda$. The field becomes $-0.33$ MV/cm. Only the ratio $w/\varepsilon_w$ enters $\Lambda$. A thickness of 0.1 nm is less than an atomic spacing, so the layer stands for an interface capacitance and not for a real dielectric film. Taken literally, it would carry a field of about 10 MV/cm, above the breakdown field assumed below for the ferroelectric.

## Beside a real capacitor

The doping is heavy but within the regime of electron-doped SrTiO$_3$, and the polarization is of the order found in hafnia-type films. The electrode is far from typical: 1.2 nm is about three unit cells, while ordinary device electrodes are many times thicker. The permittivity of 300 belongs to the undoped bulk at room temperature and may be too high for such a layer. The depolarizing field of 0.12 MV/cm, which assumes perfect interfaces, is about 12% of a coercive field of roughly 1 MV/cm and 4% of a breakdown field of roughly 3 MV/cm. Of the effects sized here, the assumption of a perfect interface matters most: the thin interfacial layers multiply the field by 2.7, whereas the finite electrode thickness multiplies it by 1.33 in the Thomas-Fermi model, a factor that quantization, exchange and anisotropic bands make uncertain. For these parameters, improving the interface would therefore reduce the field more than thickening the electrode, provided that interfacial layers with $w/\varepsilon_w$ above about 0.0014 nm are present; the value 0.01 nm used here is assumed. A much lower electrode permittivity would matter as much: $\varepsilon=20$ multiplies the field by 2.8 and makes the thickness correction negligible.
